\section*{Self-imaging of a Na$_2$ beam behind a nanofabricated grating}

\subsection*{Problem}

A monoenergetic beam of Na$_2$ molecules travels along $z$ and meets a grating at $z=0$ at normal incidence. The data are:
\begin{itemize}
\item molecular mass $m=45.97954$ amu,
\item speed $v=1000$ m/s,
\item grating period $d=200$ nm along $x$,
\item slit width $b=50$ nm, with one slit centred at $x=0$.
\end{itemize}
The model treats each molecule as a point particle whose internal state does not change. The incident wave is a plane wave and the grating is infinitely long. Each slit transmits the wave with unchanged amplitude and phase, and the bars absorb it. Behind the grating the motion is free.

\begin{enumerate}
\item Find the de Broglie wavelength, the recurrence time of the transverse wave and the corresponding distance $z_T$.
\item Describe the density at $z_T/2$.
\item Describe the density at $z_T/3$.
\item Parts 1 to 3 use the paraxial premise that every diffraction order advances along $z$ at speed $v$, so that $t=z/v$. Drop this premise and find the first distance at which the zeroth and the two first orders are in phase again. By how much does it differ from $z_T$?
\end{enumerate}

\subsection*{Solution}

\paragraph{Part 1: the recurrence.}
Just behind the grating the transverse wave has period $d$, so it is a Fourier series,
\begin{equation}
\psi(x,0)=\sum_{n=-\infty}^{\infty}c_n\,e^{2\pi i n x/d}.
\end{equation}
For the sharp-edged slits, this equality and those derived from it hold in the mean-square sense over one period.

\textit{Pause and predict: what does free evolution do to each term?}

Term $n$ has transverse momentum $p_n=nh/d$ and transverse kinetic energy
\begin{equation}
E_n=\frac{p_n^2}{2m}=\frac{n^2h^2}{2md^2}.
\end{equation}
It therefore keeps its magnitude and acquires the factor $e^{-iE_nt/\hbar}$. With $\hbar=h/2\pi$,
\begin{equation}
\psi(x,t)=\sum_n c_n\,e^{2\pi i n x/d}\,e^{-2\pi i n^2 t/T},
\qquad T=\frac{2md^2}{h}.
\end{equation}
At $t=T$ every phase is an integer multiple of $2\pi$, because $n^2$ is an integer. Hence $\psi(x,T)=\psi(x,0)$, whatever the coefficients $c_n$ are.

The wavelength follows from the momentum $mv$:
\begin{equation}
\lambda=\frac{h}{mv}
=\frac{6.626 \times 10^{-34}\ \mathrm{J\,s}}{(7.635 \times 10^{-26}\ \mathrm{kg})(1000\ \mathrm{m/s})}
=8.68\ \mathrm{pm}.
\end{equation}
The recurrence time is
\begin{equation}
T=\frac{2(7.635 \times 10^{-26}\ \mathrm{kg})(2.00 \times 10^{-7}\ \mathrm{m})^2}{6.626 \times 10^{-34}\ \mathrm{J\,s}}
=9.22 \times 10^{-6}\ \mathrm{s}.
\end{equation}
Under the paraxial premise the distance is $z_T=vT$. Inserting $v=h/(m\lambda)$ gives
\begin{equation}
z_T=\frac{2d^2}{\lambda}
=\frac{2(2.00 \times 10^{-7}\ \mathrm{m})^2}{8.68 \times 10^{-12}\ \mathrm{m}}
=9.22\ \mathrm{mm}.
\end{equation}

\paragraph{Part 2: halfway.}
\textit{Pause and predict: at $t=T/2$, which orders change sign?}

The evolution factor is $e^{-i\pi n^2}=(-1)^n$, since $n^2$ and $n$ are both even or both odd. The odd orders change sign. But $(-1)^n=e^{-i\pi n}$ is also the factor produced by a displacement of $d/2$:
\begin{equation}
\psi(x,T/2)=\sum_n c_n\,e^{2\pi i n(x-d/2)/d}=\psi(x-d/2,0).
\end{equation}
At $z_T/2=4.61$ mm the density is a copy of the slit pattern with its full height, displaced by $d/2=100$ nm. Its bright strips are centred behind the bars.

\paragraph{Part 3: one third of the way.}
Take first a general fraction $t=(p/q)T$, with $p$ and $q$ positive integers. The factor $e^{-2\pi i p n^2/q}$ does not change when $n$ increases by $q$. A sequence of period $q$ has a finite Fourier expansion,
\begin{equation}
e^{-2\pi i p n^2/q}=\sum_{s=0}^{q-1}a_s\,e^{-2\pi i n s/q},
\qquad
a_s=\frac1q\sum_{n=0}^{q-1}e^{-2\pi i p n^2/q+2\pi i n s/q}.
\end{equation}
The coefficients $a_s$ are Gauss sums.

\textit{Pause and predict: what does the factor $e^{-2\pi i n s/q}$ do to the initial wave?}

As in Part 2, it displaces the wave, now by $sd/q$. Therefore
\begin{equation}
\psi\!\left(x,\tfrac pqT\right)=\sum_{s=0}^{q-1}a_s\,\psi\!\left(x-\tfrac{sd}{q},0\right).
\end{equation}
For $p=1$ and $q=3$ the squares $n^2=0,1,4$ leave remainders $0,1,1$ on division by 3. The sums are
\begin{align}
a_0&=\tfrac13\left(1+2e^{-2\pi i/3}\right)=-\frac{i}{\sqrt3},\\
a_1=a_2&=\tfrac13\left(2+e^{2\pi i/3}\right)=\frac{e^{i\pi/6}}{\sqrt3}.
\end{align}
All three copies have weight $|a_s|^2=1/3$. Their centres are $d/3=66.7$ nm apart, which exceeds the slit width of $50$ nm. The copies do not overlap, so the density contains no cross terms.

At $z_T/3=3.07$ mm each period thus holds three bright strips, each $50$ nm wide and with one third of the density in an open slit. As a check, the probability per period is proportional to $3\times\frac13\times b=b$, the same as at the grating.

\paragraph{Part 4: without the paraxial premise.}
All orders now share the total energy $h^2/(2m\lambda^2)$. An order with transverse wave number $2\pi n/d$ has the longitudinal wave number
\begin{equation}
k_n=\sqrt{\left(\frac{2\pi}{\lambda}\right)^2-\left(\frac{2\pi n}{d}\right)^2}
=\frac{2\pi}{\lambda}\sqrt{1-\frac{n^2\lambda^2}{d^2}},
\end{equation}
which is real for $|n|\lambda<d$.

\textit{Pause and predict: which phase difference must equal $2\pi$?}

The orders $n=\pm1$ share the same $k_1$. They first return to phase with the zeroth order when $(k_0-k_1)z_1=2\pi$:
\begin{equation}
z_1=\frac{\lambda}{1-\sqrt{1-\lambda^2/d^2}}
=\frac{d^2}{\lambda}\left(1+\sqrt{1-\frac{\lambda^2}{d^2}}\right).
\end{equation}
The second form follows on multiplying numerator and denominator by $1+\sqrt{1-\lambda^2/d^2}$. Subtracting it from $z_T=2d^2/\lambda$ gives
\begin{equation}
z_T-z_1=\frac{d^2}{\lambda}\left(1-\sqrt{1-\frac{\lambda^2}{d^2}}\right)
=\frac{\lambda}{1+\sqrt{1-\lambda^2/d^2}}.
\end{equation}
Here $\lambda/d=(8.68 \times 10^{-12}\ \mathrm{m})/(2.00 \times 10^{-7}\ \mathrm{m})=4.34 \times 10^{-5}$, so
\begin{equation}
z_1=9.22\ \mathrm{mm},\qquad z_T-z_1=4.34\ \mathrm{pm}.
\end{equation}
The first orders rephase before $z_T$. As $\lambda/d\to0$, the difference divided by $\lambda$ tends to $1/2$.

\textit{Pause and predict: are the second orders also in phase at $z_1$?}

In the paraxial result their phase lag would be $4\times2\pi$. With $u=\lambda^2/d^2$, the lag $(k_0-k_2)z_1$ exceeds this value by
\begin{equation}
\delta_2=2\pi\left(\frac{1-\sqrt{1-4u}}{1-\sqrt{1-u}}-4\right)
=\frac{24\pi u}{\left(1+\sqrt{1-4u}\right)\left(\sqrt{1-u}+\sqrt{1-4u}\right)}.
\end{equation}
For this beam $\delta_2=3.55 \times 10^{-8}$ rad. This lies between $0$ and $2\pi$, so for this beam $z_1$ rephases the zeroth and first orders but leaves the second orders with this phase error.